# How Copper–Oxygen Hybridization Raises the Valence Edge and Shares the Hole: verification in Python

```python
"""Valence edge of a Cu-O chain with filled Cu d(z2) and O p(z) orbitals.

Result under test (hartree atomic units):
  edge energy       E_v = (e_p + e_d)/2 + R,  R = sqrt(delta^2/4 + V^2)
  hole share on Cu  w_d = (1 + delta/(2 R))/2
  hole mass         m_h = 4 R/(V^2 a^2)
Symbols: e_p, e_d orbital energies; delta = e_d - e_p; t nearest-neighbour
coupling; V = 2 t; a lattice constant. The rise is E_v - max(e_p, e_d).
The independent side is a finite ring diagonalized in real space.
"""
import numpy as np
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def trial_coupling(side, half_cell):
    """<d|h|p> for normalized Gaussian orbitals; O at side*half_cell."""
    alpha, beta = 0.25, 0.40
    z = np.linspace(-14.0, 14.0, 561)[:, None]
    rho = np.linspace(0.0, 12.0, 481)[None, :]
    volume = 2 * np.pi * rho * (z[1, 0] - z[0, 0]) * (rho[0, 1] - rho[0, 0])
    zp = z - side * half_cell
    rp2, rd2 = rho**2 + zp**2, rho**2 + z**2
    p = zp * np.exp(-alpha * rp2)
    d = (2 * z**2 - rho**2) * np.exp(-beta * rd2)
    p = p / np.sqrt(np.sum(volume * p**2))
    d = d / np.sqrt(np.sum(volume * d**2))
    potential = -np.exp(-rd2)
    for s in (-1, 1):
        potential = potential - np.exp(-(rho**2 + (z - s * half_cell)**2))
    kinetic_p = -0.5 * (4 * alpha**2 * rp2 - 10 * alpha) * p
    return np.sum(volume * d * (kinetic_p + potential * p))


def ring(e_p, e_d, t, cells):
    """Real-space eigenpairs; even sites are Cu, odd sites are O."""
    h = np.zeros((2 * cells, 2 * cells))
    for n in range(cells):
        cu, right, left = 2 * n, 2 * n + 1, (2 * n - 1) % (2 * cells)
        h[cu, cu], h[right, right] = e_d, e_p
        h[cu, right] = h[right, cu] = t
        h[cu, left] = h[left, cu] = -t
    return np.linalg.eigh(h)


def hole_on_cu(vectors):
    """Loss of Cu population when one electron leaves the highest state."""
    full = np.sum(vectors[::2, :]**2)
    ionized = np.sum(vectors[::2, :-1]**2)
    return full - ionized


def band_formula(e_p, e_d, t, ka):
    delta = e_d - e_p
    root = np.sqrt(delta**2 / 4 + 4 * t**2 * np.sin(ka / 2)**2)
    return (e_p + e_d) / 2 + root, (e_p + e_d) / 2 - root, root


e_p, t, a, cells = -0.250, 0.020, 7.0, 200
V = 2 * t
cases = {"d slightly below p": -0.260, "degenerate": -0.250,
         "d slightly above p": -0.240, "deep d": -0.450}

# Opposite coupling signs follow from an inversion-symmetric Hamiltonian.
right = trial_coupling(1, a / 2)
left = trial_coupling(-1, a / 2)
assert abs(right) > 1e-4
assert abs(right + left) < 1e-10

ka_grid = 2 * np.pi * np.arange(cells) / cells
results = {}
for name, e_d in cases.items():
    delta = e_d - e_p
    energies, vectors = ring(e_p, e_d, t, cells)
    upper, lower, roots = band_formula(e_p, e_d, t, ka_grid)
    assert np.allclose(energies, np.sort(np.r_[upper, lower]), atol=1e-11)

    # Copper weight along the whole upper band; the touching point of the
    # two bands in the degenerate case has no unique eigenvector.
    order = np.argsort(upper)
    first = 1 if delta == 0 else 0
    weights = np.sum(vectors[::2, cells:]**2, axis=0)
    expected = 0.5 * (1 + delta / (2 * roots[order][first:]))
    assert np.allclose(weights[first:], expected, atol=1e-7)

    R = np.sqrt(delta**2 / 4 + V**2)
    edge = energies[-1]
    rise = edge - max(e_p, e_d)
    share = hole_on_cu(vectors)
    assert abs(edge - ((e_p + e_d) / 2 + R)) < 1e-11
    assert abs(rise - V**2 / (R + abs(delta) / 2)) < 1e-11
    assert abs(share - 0.5 * (1 + delta / (2 * R))) < 1e-9
    assert abs((edge - energies[cells]) - rise) < 1e-11

    # Coupling leaves the summed energy of the two full bands unchanged.
    uncoupled, uncoupled_vectors = ring(e_p, e_d, 0.0, cells)
    assert abs(np.sum(energies) - np.sum(uncoupled)) < 1e-9
    assert edge > uncoupled[-1]
    if delta != 0:
        share_before = hole_on_cu(uncoupled_vectors)
        assert abs(share_before - (1.0 if delta > 0 else 0.0)) < 1e-9
        assert (share - share_before) * delta < 0

    # Slope of the edge with the d energy equals the copper share.
    step = 1e-5
    slope = (ring(e_p, e_d + step, t, 20)[0][-1]
             - ring(e_p, e_d - step, t, 20)[0][-1]) / (2 * step)
    assert abs(slope - share) < 1e-6

    # Mass from the two highest distinct energies of the ring; the finite
    # wave-vector spacing leaves a relative error below 1e-4.
    q = 2 * np.pi / (cells * a)
    mass_ring = q**2 / (2 * (edge - energies[-2]))
    mass = 4 * R / (V**2 * a**2)
    assert abs(mass_ring / mass - 1) < 1e-3
    assert abs(mass_ring * a**2 * R * share * (1 - share) - 1) < 1e-3
    results[name] = (e_d, delta, R, edge, rise, share, mass)

# Trends at fixed coupling, from separate diagonalizations.
scan = np.linspace(-0.2, 0.2, 41)
scan_edge, scan_rise, scan_share, scan_mass = [], [], [], []
for delta in scan:
    energies, vectors = ring(e_p, e_p + delta, t, 40)
    scan_edge.append(energies[-1])
    scan_rise.append(energies[-1] - max(e_p, e_p + delta))
    scan_share.append(hole_on_cu(vectors))
    scan_mass.append((2 * np.pi / (40 * a))**2
                     / (2 * (energies[-1] - energies[-2])))
assert np.all(np.diff(scan_edge) > 0)
assert np.all(np.diff(scan_share) > 0)
assert np.argmax(scan_rise) == 20
assert np.argmin(scan_mass) == 20

# Limiting forms, each held to the size of its first omitted term.
_, delta, _, _, rise, share, _ = results["d slightly below p"]
near_rise = V - abs(delta) / 2 + delta**2 / (8 * V)
near_share = 0.5 + delta / (4 * V)
assert abs(rise - near_rise) < delta**4 / (128 * V**3) + 1e-11
assert abs(share - near_share) < abs(delta)**3 / (32 * V**3) + 1e-9
_, deep_delta, _, _, deep_rise, deep_share, _ = results["deep d"]
far_rise = V**2 / abs(deep_delta)
far_share = V**2 / deep_delta**2
assert abs(deep_rise - far_rise) < V**4 / abs(deep_delta)**3 + 1e-11
assert abs(deep_share - far_share) < 3 * V**4 / deep_delta**4 + 1e-9

print(f"O p energy e_p = {e_p:.3f} hartree")
print(f"nearest-neighbour coupling t = {t:.3f} hartree")
print(f"edge coupling V = 2t = {V:.3f} hartree")
print(f"lattice constant a = {a:.1f} bohr")
print(f"trial coupling, O on right = {right:.5f} hartree")
print(f"trial coupling, O on left = {left:.5f} hartree")
for name, values in results.items():
    e_d, delta, R, edge, rise, share, mass = values
    print(f"CASE {name}: e_d = {e_d:.3f} hartree")
    print(f"  delta = {delta:.3f} hartree, R = {R:.6f} hartree")
    print(f"  valence edge = {edge:.6f} hartree")
    print(f"  rise = {rise:.6f} hartree = {rise * HARTREE_EV:.3f} eV")
    print(f"  hole share: Cu {share:.4f}, O {1 - share:.4f}")
    print(f"  hole mass = {mass:.3f} electron masses")

print("Upper band, d slightly below p:")
main_d = cases["d slightly below p"]
for label, ka in (("0", 0.0), ("pi/2", np.pi / 2), ("pi", np.pi)):
    energy, _, root = band_formula(e_p, main_d, t, ka)
    weight = 0.5 * (1 + (main_d - e_p) / (2 * root))
    print(f"  ka = {label}: E = {energy:.6f} hartree, Cu {weight:.4f}")
print(f"near-degenerate estimate of rise = {near_rise:.6f} hartree")
print(f"near-degenerate estimate of Cu share = {near_share:.4f}")
print(f"deep-d estimate of rise = {far_rise:.6f} hartree")
print(f"deep-d estimate of Cu share = {far_share:.4f}")
print("PASS")
```

Running it gives:

```
O p energy e_p = -0.250 hartree
nearest-neighbour coupling t = 0.020 hartree
edge coupling V = 2t = 0.040 hartree
lattice constant a = 7.0 bohr
trial coupling, O on right = -0.25259 hartree
trial coupling, O on left = 0.25259 hartree
CASE d slightly below p: e_d = -0.260 hartree
  delta = -0.010 hartree, R = 0.040311 hartree
  valence edge = -0.214689 hartree
  rise = 0.035311 hartree = 0.961 eV
  hole share: Cu 0.4380, O 0.5620
  hole mass = 2.057 electron masses
CASE degenerate: e_d = -0.250 hartree
  delta = 0.000 hartree, R = 0.040000 hartree
  valence edge = -0.210000 hartree
  rise = 0.040000 hartree = 1.088 eV
  hole share: Cu 0.5000, O 0.5000
  hole mass = 2.041 electron masses
CASE d slightly above p: e_d = -0.240 hartree
  delta = 0.010 hartree, R = 0.040311 hartree
  valence edge = -0.204689 hartree
  rise = 0.035311 hartree = 0.961 eV
  hole share: Cu 0.5620, O 0.4380
  hole mass = 2.057 electron masses
CASE deep d: e_d = -0.450 hartree
  delta = -0.200 hartree, R = 0.107703 hartree
  valence edge = -0.242297 hartree
  rise = 0.007703 hartree = 0.210 eV
  hole share: Cu 0.0358, O 0.9642
  hole mass = 5.495 electron masses
Upper band, d slightly below p:
  ka = 0: E = -0.250000 hartree, Cu 0.0000
  ka = pi/2: E = -0.226277 hartree, Cu 0.4130
  ka = pi: E = -0.214689 hartree, Cu 0.4380
near-degenerate estimate of rise = 0.035312 hartree
near-degenerate estimate of Cu share = 0.4375
deep-d estimate of rise = 0.008000 hartree
deep-d estimate of Cu share = 0.0400
PASS
```
